# Surface Energy and the Complete Oxidation of Small Metal Particles

A bulk phase diagram from first-principles energies tells at which oxygen pressure a metal turns into its oxide. Before it is applied to a particle a few nanometres across, one must decide in which direction the boundary moves. Slab calculations supply a surface energy for the metal and one for the oxide, but comparing these two numbers does not settle the question, because the oxide particle also has a different volume. The quantity to compare is the surface energy times the volume per metal atom to the power two-thirds.

## The two particles and their free energies

A compact metal sphere containing \(N\) metal atoms is converted into a compact sphere of oxide \(\mathrm{MO}_y\) containing the same \(N\) metal atoms. Here \(y\) is the number of oxygen atoms per metal atom in the bulk oxide. Temperature \(T\) and oxygen pressure \(p\) are held fixed. Only the two end states are compared, so a metal core inside an oxide shell is not considered.

Oxygen is exchanged with the gas, whose chemical potential per O atom is \(\mu\), measured from half an \(\mathrm{O_2}\) molecule at 0 K. The free energy to compare is therefore \(\Omega_i=G_i-N_{\mathrm O,i}\,\mu\), where \(i\) is M (metal) or ox (oxide), \(G_i\) is the Gibbs free energy of the particle and \(N_{\mathrm O,i}\) its oxygen content. For a particle large enough to have a bulk interior,

\[
\Omega_{\rm M}=N g_{\rm M}+\gamma_{\rm M}A_{\rm M},\qquad
\Omega_{\rm ox}=N\,(g_{\rm ox}-y\mu)+\gamma_{\rm ox}A_{\rm ox}. \tag{1}
\]

Here \(g_i\) is the bulk free energy per metal atom, \(A_i\) the surface area and \(\gamma_i\) the surface free energy averaged over the orientations on a sphere. Equation (1) also fixes how \(\gamma\) is obtained from a slab with two equal faces of area \(a\), containing \(n_{\rm M}\) metal and \(n_{\rm O}\) oxygen atoms:

\[
\gamma_{\rm ox}=\frac{G_{\rm slab}-n_{\rm M}g_{\rm ox}-(n_{\rm O}-y\,n_{\rm M})\mu}{2a}. \tag{2}
\]

For the metal, \(g_{\rm ox}\) is replaced by \(g_{\rm M}\) and \(y\) by zero. Oxygen adsorbed on the metal, or in excess on the oxide, is thus part of \(\gamma\), which may depend on \(\mu\). At fixed \(T\) and \(p\) it is still a constant when \(N\) changes. The assumption is that \(\gamma\) does not depend on the particle radius.

## The size dependence

Let \(v_i\) be the volume per metal atom. For the oxide this includes the space taken by the oxygen. The volume of each sphere is \(4\pi R_i^3/3=Nv_i\), so that

\[
R_i=\left(\frac{3Nv_i}{4\pi}\right)^{1/3},\qquad
A_i=4\pi\left(\frac{3}{4\pi}\right)^{2/3}(Nv_i)^{2/3}. \tag{3}
\]

The cube of the prefactor of \(A_i\) is \(64\pi^3\cdot 9/(16\pi^2)=36\pi\). Hence

\[
A_i=(36\pi)^{1/3}\,(Nv_i)^{2/3}. \tag{4}
\]

Subtracting the two parts of (1), inserting (4) and dividing by \(N\) gives the reaction free energy per metal atom,

\[
F\equiv\frac{\Omega_{\rm ox}-\Omega_{\rm M}}{N}
=\Delta g+(36\pi)^{1/3}\,s\,N^{-1/3}, \tag{5}
\]

\[
\Delta g=g_{\rm ox}-g_{\rm M}-y\mu,\qquad
s=\gamma_{\rm ox}v_{\rm ox}^{2/3}-\gamma_{\rm M}v_{\rm M}^{2/3}. \tag{6}
\]

A negative \(F\) means that the oxide is the stable end state. The bulk part \(\Delta g\) does not depend on \(N\), so the derivative at fixed \(T\) and \(p\) is

\[
\frac{dF}{dN}=-\frac{1}{3}(36\pi)^{1/3}\,s\,N^{-4/3}. \tag{7}
\]

Shrinking favours the oxide if \(F\) falls when \(N\) falls, that is, if \(dF/dN>0\). All factors in (7) other than \(-s\) are positive. The condition is therefore \(s<0\), or

\[
\gamma_{\rm ox}\,v_{\rm ox}^{2/3}<\gamma_{\rm M}\,v_{\rm M}^{2/3}. \tag{8}
\]

Within this model the condition is both necessary and sufficient. It concerns the trend with size: a particle with \(s<0\) can still be stable as metal if \(\Delta g\) is positive and large enough. If \(s=0\), the leading size effect vanishes and smaller terms decide.

Dividing (8) by \(\gamma_{\rm M}v_{\rm ox}^{2/3}\) gives \(\gamma_{\rm ox}/\gamma_{\rm M}<(v_{\rm M}/v_{\rm ox})^{2/3}\). If the oxide takes more volume per metal atom than the metal, its surface energy must be lower by more than the factor by which the area grows.

## Why the radius must not be held fixed

From (3), \(N^{-1/3}=(3v_{\rm M}/4\pi)^{1/3}/R_{\rm M}\). Since \((36\pi\cdot 3v_{\rm M}/4\pi)^{1/3}=(27v_{\rm M})^{1/3}\), equation (5) becomes

\[
F=\Delta g+\frac{3v_{\rm M}^{1/3}s}{R_{\rm M}}
=\Delta g+\frac{3\gamma_{\rm ox}v_{\rm ox}}{R_{\rm ox}}-\frac{3\gamma_{\rm M}v_{\rm M}}{R_{\rm M}}. \tag{9}
\]

The second form follows from \(A_i/N=4\pi R_i^2\,v_i/(4\pi R_i^3/3)=3v_i/R_i\). Setting \(R_{\rm ox}=R_{\rm M}\) in it would suggest comparing \(\gamma v\). But spheres of equal radius hold different numbers of metal atoms when \(v_{\rm ox}\neq v_{\rm M}\), so neither is the oxidation product of the other. The correct radius is \(R_{\rm ox}=R_{\rm M}(v_{\rm ox}/v_{\rm M})^{1/3}\), which turns the power 1 of the volume into the power \(2/3\).

The factor 3 in (9) also differs from the factor in the Gibbs–Thomson relation. Because \(\gamma_iA_i\propto N^{2/3}\), the surface cost of adding one more metal atom is

\[
\frac{d(\gamma_iA_i)}{dN}=\frac{2}{3}\,\frac{\gamma_iA_i}{N}=\frac{2\gamma_iv_i}{R_i}. \tag{10}
\]

This marginal cost governs growth or dissolution atom by atom. Complete conversion involves all atoms and hence the mean cost \(3\gamma_iv_i/R_i\).

## A case that can be counted

A model with nearest-neighbour bonds shows the criterion at work without assuming a surface energy. Let each atom have \(z\) neighbours at distance \(b\), with bond energy \(\varepsilon\). A plane with normal \(\mathbf n\) cuts \((1/2v)\sum|\mathbf b\cdot\mathbf n|\) bonds per unit area. The sum runs over the \(z\) bond vectors, and the factor \(1/2\) prevents double counting. The average of \(|\mathbf b\cdot\mathbf n|\) over all directions is \(b/2\), so \(zb/(4v)\) bonds are cut. Each cut costs \(\varepsilon\) and creates two surfaces:

\[
\gamma=\frac{zb\,\varepsilon}{8v}. \tag{11}
\]

Take a face-centred cubic metal with \(\varepsilon=b=1\), \(z=12\) and \(v_{\rm M}=1/\sqrt2\). Represent the oxide by units of one metal atom each on a simple cubic lattice with \(b=1.2\), \(z=6\) and \(v_{\rm ox}=1.2^3\). Clusters of exactly \(N\) units are formed from those nearest to a random centre. Their missing bonds are counted, and the result is averaged over 12 centres.

- For an oxide bond energy of 1.9, \(s=-0.259\). The counted surface part of \(F\) is \(-0.168\) at \(N=400\) and \(-0.084\) at \(N=3200\); equation (5) gives \(-0.170\) and \(-0.085\). Shrinking favours the oxide, although \(\gamma v=zb\varepsilon/8\) is larger for the oxide (\(6\times1.2\times1.9/8\) against \(12/8\)).
- For an oxide bond energy of 2.6, \(s=+0.266\). The counted values are \(0.176\) and \(0.088\), against \(0.175\) and \(0.087\) from (5). Shrinking now favours the metal, although the oxide has the lower \(\gamma\).

Comparing \(\gamma v\) thus gives the wrong trend in the first case, and comparing \(\gamma\) alone gives it in the second. Eight times fewer atoms double the surface term, as \(N^{-1/3}\) requires. The averages over 12 centres carry a statistical error of about 0.004 at \(N=400\) and 0.001 at \(N=3200\), so their last digit is not significant. These clusters are cut spheres. For the lowest-energy faceted shapes of the same bond model, a cube and a truncated octahedron, the signs stay the same, but the coefficient of \(N^{-1/3}\) in the second case falls from 1.29 to 0.24.

## Shift of the equilibrium pressure

For an ideal gas of \(\mathrm{O_2}\), half the molecular chemical potential belongs to each atom:

\[
\mu=-\frac{kT}{2}\ln\!\left[\left(\frac{2\pi mkT}{h^2}\right)^{3/2}\frac{kT}{p}\;\frac{3kT}{2B}\;\frac{1}{1-e^{-\hbar\omega/kT}}\right]. \tag{12}
\]

Here \(m\) is the molecular mass, \(\hbar\omega\) the vibrational quantum, and \(B=\hbar^2/2I\) with \(I\) the moment of inertia. The 3 counts the spin states; the 2 under \(kT\) appears because only odd rotational levels occur in \(^{16}\mathrm O_2\). The pressure enters as \(\mu=\text{const}+(kT/2)\ln p\).

Let \(\mu_{\rm b}\) and \(p_{\rm b}\) be the values at which \(\Delta g=0\), so that \(\Delta g=-y(\mu-\mu_{\rm b})\). For constant \(\gamma_i\), setting \(F=0\) in (9) gives \(y(\mu_{\rm eq}-\mu_{\rm b})=3v_{\rm M}^{1/3}s/R_{\rm M}\), and therefore

\[
\ln\frac{p_{\rm eq}}{p_{\rm b}}=\frac{6\,v_{\rm M}^{1/3}s}{y\,kT\,R_{\rm M}}. \tag{13}
\]

For \(s<0\) the oxide becomes stable at a lower pressure than in the bulk. At a fixed pressure where \(\Delta g\) and \(s\) have opposite signs, the two end states are equal in free energy at the metal radius

\[
R^*=-\frac{3v_{\rm M}^{1/3}s}{\Delta g}. \tag{14}
\]

If \(s<0<\Delta g\), smaller particles favour the oxide although the bulk metal is stable. If \(\Delta g<0<s\), smaller particles favour the metal although the bulk oxide is stable.

## Copper particles at 700 K

The following inputs are rough values for copper and \(\mathrm{Cu_2O}\), for which \(y=0.5\): \(v_{\rm M}=0.012\) nm³, \(v_{\rm ox}=0.020\) nm³, \(\gamma_{\rm M}=1.8\) J/m² and \(\gamma_{\rm ox}=0.8\) J/m². The bulk reaction energy at 0 K is taken as \(-0.9\) eV per Cu atom, and thermal free energies of the solids are neglected at first. For \(\mathrm{O_2}\), the bond length is 0.121 nm and \(\hbar\omega=0.196\) eV.

With 1 J/m² = 6.2415 eV/nm², the products in (8) are 0.368 eV for the oxide and 0.589 eV for the metal. Thus \(s=-0.221\) eV, and shrinking favours the oxide. With the other inputs fixed, this holds for \(\gamma_{\rm ox}\) below 1.28 J/m², or for \(\gamma_{\rm M}\) above 1.125 J/m².

For \(R_{\rm M}=5\) nm the particle has about 43,600 Cu atoms and the oxide radius is 5.93 nm. The mean surface costs in (9) give

\[
0.0505-0.0809=-0.0304\ \text{eV per Cu atom}. \tag{15}
\]

The last metal atom added costs 0.0539 eV, two-thirds of the metal's mean cost, as (10) requires.

Bulk equilibrium lies at \(\mu_{\rm b}=-0.9/0.5=-1.8\) eV. Equation (12) gives \(\mu=-0.929\) eV at 1 Torr and 700 K, so \(p_{\rm b}=2.9\times10^{-13}\) Torr in this approximation. Standard thermochemical data give about \(2\times10^{-15}\) Torr, so the absolute pressures should not be carried over to real copper. The ratios below do not depend on \(p_{\rm b}\), but they hold only for clean surfaces with constant \(\gamma_i\). Adsorbed oxygen, treated in the next section, changes the ratio at 5 nm from 0.13 to about 0.78. Unlike the clean ratios, this value depends on \(\mu_{\rm b}\): it is 0.58 if \(\mu_{\rm b}\) lies 0.075 eV lower. With \(kT=0.0603\) eV, (13) gives:

| \(R_{\rm M}\) (nm) | surface term (eV/atom) | \(p_{\rm eq}/p_{\rm b}\) |
|---|---|---|
| 10 | −0.015 | 0.37 |
| 5 | −0.030 | 0.13 |
| 2.5 | −0.061 | 0.018 |

The curvature correction considered in the last section could place the ratio at 2.5 nm anywhere between about 0.005 and 0.07, so only its order of magnitude is meaningful.

At \(p_{\rm b}/3\), \(\Delta g=+0.0166\) eV per atom and (14) gives \(R^*=9.2\) nm for clean surfaces. With the adsorbed oxygen of the next section, the radius at which \(F=0\) falls to about 1.6 nm, where a surface energy independent of radius is no longer a safe assumption. At 1 Torr, by contrast, \(\Delta g=-0.9+0.5\times0.929\approx-0.44\) eV per atom, and the surface term at these sizes does not decide whether copper oxidizes.

## Oxygen on the metal surface

The metal in contact with oxygen need not be clean. For \(n_s\) independent sites per unit area, each binding one O atom with energy \(\epsilon_s\) relative to half an \(\mathrm{O_2}\) molecule, the grand partition function of a site is \(1+e^{(\mu-\epsilon_s)/kT}\). Hence

\[
\gamma_{\rm M}(\mu)=\gamma_{\rm M}^{\rm clean}-n_skT\ln\!\left[1+e^{(\mu-\epsilon_s)/kT}\right]. \tag{16}
\]

Adsorption lowers \(\gamma_{\rm M}\) and so works against the oxide. Its effect on the equilibrium follows from \(\partial\Omega_i/\partial\mu=-N_{\mathrm O,i}\), which gives

\[
\frac{\partial F}{\partial\mu}=-\frac{N_{\rm O,ox}-N_{\rm O,M}}{N}. \tag{17}
\]

This is negative as long as the oxide particle holds more oxygen than the metal surface. At \(\mu_{\rm b}\) only the surface term of \(F\) remains. If it is negative there, \(F\) must already have crossed zero at a smaller \(\mu\). The sign of \(s\), evaluated at \(\mu_{\rm b}\), therefore still decides the direction of the shift.

Take \(n_s=7.5\) nm⁻² and \(\epsilon_s=-2.3\) eV as rough values for oxygen on copper. At \(\mu_{\rm b}\) the exponent in (16) is large, and the lowering is close to \(7.5\times0.5\) eV/nm², or 0.60 J/m². This leaves \(\gamma_{\rm M}\) near 1.2 J/m², just above the threshold of 1.125 J/m². At 5 nm the surface term changes by \(+0.0270\) eV, from \(-0.0304\) to \(-0.0034\) eV per atom.

The surface holds at most 2356 O atoms, against 21,817 in the oxide, so (17) is negative. Solving \(F=0\) numerically gives \(\mu_{\rm eq}-\mu_{\rm b}=-0.0075\) eV. With a clean-metal value of 1.5 instead of 1.8 J/m², the shift is \(+0.023\) eV: the trend is reversed.

## Shape, voids and smaller corrections

For other compact shapes, \(A_i=c_i(Nv_i)^{2/3}\), and (8) becomes \(c_{\rm ox}\gamma_{\rm ox}v_{\rm ox}^{2/3}<c_{\rm M}\gamma_{\rm M}v_{\rm M}^{2/3}\). The factors cancel only if they are equal. A cube has \(c=6\); a cubic oxide with the same mean \(\gamma_{\rm ox}\) would add 0.012 eV per atom to (15).

A void matters more. If metal moves outward faster than oxygen moves inward, the oxide can be hollow. Suppose the void has the size of the original metal core. The outer radius then obeys \(R_{\rm out}^3=R_{\rm M}^3+R_{\rm ox}^3\), and both surfaces cost \(\gamma_{\rm ox}\). Dividing their total area by \(4\pi R_{\rm M}^2\) gives the condition

\[
\gamma_{\rm ox}\left[1+\left(1+\frac{v_{\rm ox}}{v_{\rm M}}\right)^{2/3}\right]<\gamma_{\rm M}. \tag{18}
\]

At 5 nm this void adds 0.0545 eV per atom to the clean-surface result, which becomes \(+0.0242\) eV. The hollow product reverses the trend.

Two corrections of higher order in \(1/R\), from surface stress and from curvature, are estimated here; both are smaller than the clean-surface term (15) at 5 nm. Surface stress \(f\) compresses a solid sphere. For a relative volume change \(x\) and bulk modulus \(K\), the energy per metal atom changes by \(v(Kx^2/2+2fx/R)\) to leading order, with minimum \(-(2f/R)^2v/(2K)\). With \(f=\gamma\) and rough moduli of 140 GPa (metal) and 110 GPa (oxide), the net change at 5 nm is \(+0.0001\) eV. A curvature correction \(\gamma(1-2\ell/R)\) with \(|\ell|=0.1\) nm and unknown signs changes (15) by up to 0.005 eV. The temperature dependence of \(\gamma\) enters at leading order in \(1/R\), but the contributions of metal and oxide partly cancel: if the quoted \(\gamma\) values belonged to a temperature 400 K lower and fell by 0.2 (metal) and 0.1 (oxide) mJ/m² per kelvin, the change would be \(+0.001\) eV. The cancellation depends on the slopes: with 0.5 instead of 0.2 mJ/m² per kelvin for the metal, the change would be \(+0.006\) eV.

Lattice vibrations affect the bulk term. Three oxygen modes per O atom, each with a quantum of 0.065 eV and with zero-point energy already counted in the reaction energy, lower \(\Delta g\) by 0.038 eV per Cu atom if the copper vibrations are the same in metal and oxide. For constant \(\gamma_i\) this multiplies every equilibrium pressure by 0.082 and leaves \(p_{\rm eq}/p_{\rm b}\) unchanged. This closes only part of the gap to the thermochemical value of \(p_{\rm b}\). A change in the copper vibrations would add a further bulk shift, which is not estimated here; for constant \(\gamma_i\) it too would leave the ratio unchanged.

For real copper, then, the clean-surface result is not a firm prediction. With the rough inputs used here, adsorption removes most of the gain, and the remaining 0.003 eV is smaller than the possible curvature correction. This remainder is sensitive to \(\mu_{\rm b}-\epsilon_s\): the thermochemical value of \(p_{\rm b}\) corresponds to a \(\mu_{\rm b}\) lower by about 0.15 eV, which at fixed \(\epsilon_s\) would leave a gain of about 0.011 eV. Hollow oxide shells are known products of copper nanoparticle oxidation, so the assumption of a compact product can also fail. The model further leaves out \(\mathrm{CuO}\), supports and metal–oxide interfaces. A prediction needs surface energies at the actual oxygen potential and the actual shape of the product.
